# Core-level shifts from core-hole pseudopotentials: a model carbon atom: a numerical check

```python
# Core-level shifts from a core-hole norm-conserving pseudopotential (Hartree units).
# Result under test: BE_X = dE_PS(X) + K + second order, K = C* - C, so K cancels in
# BE_A - BE_B; relations to Janak/initial-state/transition-state and Z+1 schemes.
# Symbols: AE all-electron, PS pseudo; V, V*, V_N Troullier-Martins potentials of C,
# C with a 1s hole, and N; C = E_AE - E_PS at the reference; D = E_AE - E_PS - C;
# lam = hole fraction (1s occupation 2-lam); w = V* - V_N.
# Site = (f_2s, f_2p, Q): occupations and charge Q of a thin shell at radius R.
# Spherical spin-unpolarised LDA (Slater+VWN), finite-element Lobatto DVR.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
R = 3.0
edges = [0, 0.1, 0.3, 0.6, 0.9, 1.2, 1.5, 2.1, 3.0, 4.2, 6, 9, 13, 18, 24]
n = 10
Pn = leg.Legendre.basis(n - 1)
x = np.concatenate(([-1.0], np.sort(Pn.deriv().roots().real), [1.0]))
wx = 2.0 / (n * (n - 1) * Pn(x) ** 2)
dx = x[:, None] - x[None, :] + np.eye(n)
cp = dx.prod(axis=1)
Dm = cp[:, None] / (cp[None, :] * dx)
np.fill_diagonal(Dm, 0.0)
np.fill_diagonal(Dm, -Dm.sum(axis=1))
M = (len(edges) - 1) * (n - 1) + 1
rf, Wf, Kf = np.zeros(M), np.zeros(M), np.zeros((M, M))
for e in range(len(edges) - 1):
    h = edges[e + 1] - edges[e]
    ix = e * (n - 1) + np.arange(n)
    rf[ix] = edges[e] + 0.5 * h * (x + 1)
    Wf[ix] += 0.5 * h * wx
    De = Dm * 2 / h
    Kf[np.ix_(ix, ix)] += De.T @ ((0.5 * h * wx)[:, None] * De)
r, W = rf[1:-1], Wf[1:-1]
sW = np.sqrt(W)
T = 0.5 * Kf[1:-1, 1:-1] / np.outer(sW, sW)
G = np.linalg.inv(2 * T)
shell = 1.0 / np.maximum(r, R)

def hartree(rho):
    return (G @ (sW * rho / r)) / (sW * r) + (W @ rho) / edges[-1]

def hxc(rho):
    out = libxc.eval_xc('LDA,VWN', np.maximum(rho / (4 * np.pi * r * r), 1e-30), spin=0, deriv=1)
    vh = hartree(rho)
    return vh + np.ravel(out[1][0]), W @ (rho * (0.5 * vh + np.ravel(out[0])))

def levels(v, l, k):
    return eigh(T + np.diag(v + l * (l + 1) / (2 * r * r)), subset_by_index=[0, k - 1])

def scf(vl, occ, zion, Q, vin):
    Vs, Fs, g, beta = [], [], None, 0.4
    for it in range(150):
        eps, us, rho, band = [], [], 0.0, 0.0
        for l in (0, 1):
            ev, c = levels(vl[l] - Q * shell + vin, l, len(occ[l]))
            u = c / sW[:, None]
            eps.append(ev); us.append(u)
            rho = rho + (u * u) @ np.array(occ[l])
            band += ev @ np.array(occ[l])
        vout, ehxc = hxc(rho)
        F = vout - vin
        if np.sqrt(W @ (rho * F * F)) < 1e-8:
            return dict(E=band - W @ (rho * vin) + ehxc + zion * Q / R, eps=eps, u=us, rho=rho,
                        v=vin, occ=occ, Q=Q, phi=zion / R - W @ (rho * shell))
        if g is None:
            g = np.sqrt(W * rho)
        Vs.append(vin); Fs.append(F)
        Vs, Fs = Vs[-6:], Fs[-6:]
        new = vin + beta * F
        if len(Vs) > 1:
            dV, dF = np.diff(Vs, axis=0).T, np.diff(Fs, axis=0).T
            gam = np.linalg.lstsq(dF * g[:, None], F * g, rcond=1e-10)[0]
            new = new - (dV + beta * dF) @ gam
        vin = new
    raise RuntimeError('SCF not converged')

cache = {}
def ae(Z, fc, s):
    key = ('ae', Z, fc) + tuple(s)
    if key not in cache:
        v0 = cache.get('guess', 0.8 * 6 * (1 - np.exp(-1.5 * r)) / r)
        cache[key] = scf([-Z / r, -Z / r], [[fc, s[0]], [s[1]]], Z, s[2], v0)
        cache.setdefault('guess', cache[key]['v'])
    return cache[key]

def ps(pp, s):
    key = ('ps', pp['name']) + tuple(s)
    if key not in cache:
        cache[key] = scf(pp['V'], [[s[0]], [s[1]]], pp['zv'], s[2], 0.95 * pp['v'])
    return cache[key]

def make_pp(Z, fc, ref, rc, eta=0.0):
    """Troullier-Martins potential; eta != 0 breaks norm conservation inside rc."""
    a = ae(Z, fc, ref)
    vae = -Z / r + a['v']
    e = edges.index(rc)
    ic = e * (n - 1) - 1
    loc = ic + np.arange(n)
    De = Dm * 2 / (edges[e + 1] - rc)
    win = W[:ic + 1].copy()
    win[-1] = 0.5 * (rc - edges[e - 1]) * wx[-1]
    ri = r[:ic + 1]
    m = np.arange(0, 13, 2)
    A = np.array([[np.prod(k - np.arange(d)) * rc ** float(k - d) for k in m] for d in range(5)])
    free = [0, 3, 4, 5, 6]
    Ainv = np.linalg.inv(A[:, free])
    pw = ri[:, None] ** m
    v1, v2 = (De @ vae[loc])[0], (De @ De @ vae[loc])[0]
    vscr, rho = [], 0.0
    for l in (0, 1):
        u, ep, L = a['u'][l][:, -1].copy(), a['eps'][l][-1], l + 1
        u *= np.sign(u[ic])
        p1 = (De @ u[loc])[0] / u[ic] - L / rc
        p2 = 2 * (vae[ic] - ep) - 2 * L / rc * p1 - p1 ** 2
        p3 = 2 * v1 + 2 * L / rc ** 2 * p1 - 2 * L / rc * p2 - 2 * p1 * p2
        p4 = (2 * v2 - 4 * L / rc ** 3 * p1 + 4 * L / rc ** 2 * p2 - 2 * L / rc * p3
              - 2 * p2 ** 2 - 2 * p1 * p3)
        tgt = np.array([np.log(u[ic] / rc ** L), p1, p2, p3, p4])
        norm = (1 + eta) * (win @ u[:ic + 1] ** 2)
        def coef(c2):
            c = np.zeros(7)
            c[1], c[2] = c2, -c2 * c2 / (2 * l + 5)
            c[free] = Ainv @ (tgt - A[:, 1] * c[1] - A[:, 2] * c[2])
            return c
        def miss(c2):
            return np.log(win @ (ri ** (2 * L) * np.exp(np.clip(2 * pw @ coef(c2), -300, 300))) / norm)
        grid = np.linspace(-10, 10, 161)
        val = np.array([miss(t) for t in grid])
        br = np.where(val[:-1] * val[1:] <= 0)[0]
        j = br[np.argmin(np.abs(grid[br] + grid[br + 1]))]
        c = coef(brentq(miss, grid[j], grid[j + 1], xtol=1e-14))
        d1 = (pw / ri[:, None]) @ (c * m)
        d2 = (pw / ri[:, None] ** 2) @ (c * m * (m - 1))
        v = vae.copy()
        v[:ic] = (ep + L * d1 / ri + 0.5 * (d2 + d1 ** 2))[:ic]
        u[:ic] = (ri ** L * np.exp(pw @ c))[:ic]
        rho = rho + ref[l] * u * u / (W @ u ** 2)
        vscr.append(v)
    vh = hxc(rho)[0]
    pp = dict(name=(Z, fc, tuple(ref), rc, eta), V=[v - vh for v in vscr], zv=Z - fc, v=vh, Z=Z, fc=fc)
    p = ps(pp, ref)
    for l in (0, 1):  # self-consistent pseudo-atom must return the AE valence levels
        assert abs(p['eps'][l][0] - a['eps'][l][-1]) < 2e-6
    pp['C'] = a['E'] - p['E']
    return pp

def mix(p, q, t):
    return dict(name=(p['name'], q['name'], t), V=[(1 - t) * a + t * b for a, b in zip(p['V'], q['V'])],
                zv=(1 - t) * p['zv'] + t * q['zv'], v=p['v'])

def expect(sol, p, q):
    """<V_q - V_p> in the state sol, with the change of ion-shell energy."""
    el = sum(sol['occ'][l][0] * (W @ (sol['u'][l][:, 0] ** 2 * (q['V'][l] - p['V'][l]))) for l in (0, 1))
    return el + (q['zv'] - p['zv']) * sol['Q'] / R

def resid(pp, s):
    return ae(pp['Z'], pp['fc'], s)['E'] - ps(pp, s)['E'] - pp['C']

def out(label, val, ev=False, f='.5f'):
    print(f'{label}: {val:{f}} Ha' + (f' = {val * EV:.3f} eV' if ev else ''))

def out2(label, a, b, f='.5f'):
    print(f'{label}: A {a:{f}}  B {b:{f}}  A-B {a - b:{f}} Ha')

# solver against the hydrogen-like ion
es, cs = levels(-6 / r, 0, 2)
assert abs(es[0] + 18) < 1e-7 and abs(es[1] + 4.5) < 1e-7
assert abs(levels(-6 / r, 1, 1)[0][0] + 4.5) < 1e-7
r1 = cs[:, 0] ** 2 / W
assert abs(0.5 * W @ (r1 * hartree(r1)) - 30 / 16) < 1e-7

F, A, B = (2.0, 2.0, 0.0), (2.0, 1.5, -0.5), (1.5, 2.75, 0.25)
print(f'shell radius R = {R} bohr; sites (f2s, f2p, Q in e): F {F} A {A} B {B}')
V0, VH, VN = make_pp(6, 2.0, F, 1.2), make_pp(6, 1.0, F, 1.2), make_pp(7, 2.0, F, 1.2)
aF = ae(6, 2.0, F)
print(f"AE C ref levels 1s 2s 2p: {aF['eps'][0][0]:.5f} {aF['eps'][0][1]:.5f} {aF['eps'][1][0]:.5f} Ha")
print(f"ref E_AE {aF['E']:.5f}  E_PS {ps(V0, F)['E']:.5f}  C {V0['C']:.5f} Ha (rc 1.2 bohr)")
print(f"ref E_AE* {ae(6, 1.0, F)['E']:.5f}  E_PS* {ps(VH, F)['E']:.5f}  C* {VH['C']:.5f} Ha")
K = VH['C'] - V0['C']
out('K = C* - C (rc 1.2)', K)

# residual D along F + s(B-F): no first order, quadratic growth, curvature from gradients
dirn = np.array(B) - np.array(F)
for nm, pp in (('D', V0), ('D*', VH)):
    site = lambda s: tuple(np.round(np.array(F) + s * dirn, 12))
    d = {s: resid(pp, site(s)) for s in (0.1, -0.1, 0.2, -0.2)}
    slope = (4 * (d[0.1] - d[-0.1]) / 0.2 - (d[0.2] - d[-0.2]) / 0.4) / 3
    eslope = (ps(pp, site(0.1))['E'] - ps(pp, site(-0.1))['E']) / 0.2
    ratio = (d[0.2] + d[-0.2]) / (d[0.1] + d[-0.1])
    def grad(s):
        a, p = ae(6, pp['fc'], site(s)), ps(pp, site(s))
        return (sum(dirn[l] * (a['eps'][l][-1] - p['eps'][l][0]) for l in (0, 1))
                + dirn[2] * (a['phi'] - p['phi']))
    c_en, c_gr = (d[0.1] + d[-0.1]) / 0.01, (grad(0.1) - grad(-0.1)) / 0.2
    assert abs(slope) < 1e-5 and abs(eslope) > 1e-3
    assert abs(ratio - 4) < 0.4 and abs(c_en - c_gr) < 0.05 * abs(c_en)
    print(f'{nm}: slope {slope:.1e} Ha (dE_PS/ds {eslope:.4f} Ha), even-part ratio {ratio:.3f}')
    print(f'{nm}: curvature from energies {c_en:.3e}, from gradients {c_gr:.3e} Ha')

# broken norm conservation brings back a first-order term
VB = make_pp(6, 2.0, F, 1.2, eta=0.1)
fd = lambda pp: (resid(pp, (2.0, 2.0, 0.02)) - resid(pp, (2.0, 2.0, -0.02))) / 0.04
pred = aF['phi'] - ps(VB, F)['phi']
assert abs(pred) > 1e-4 and abs(fd(VB) - pred) < 0.01 * abs(pred) and abs(fd(V0)) < 1e-5
print(f'dD/dQ, norm +10%: difference {fd(VB):.3e}, formula {pred:.3e} Ha/e')
print(f'dD/dQ, norm conserved: {fd(V0):.1e} Ha/e')

# shifts
be = {s: ae(6, 1.0, s)['E'] - ae(6, 2.0, s)['E'] for s in (F, A, B)}
dps = {s: ps(VH, s)['E'] - ps(V0, s)['E'] for s in (F, A, B)}
out('BE_AE(F)', be[F])
out2('E_PS[V]', ps(V0, A)['E'], ps(V0, B)['E'])
out2('E_PS[V*]', ps(VH, A)['E'], ps(VH, B)['E'])
out2('dE_PS', dps[A], dps[B])
out2('dE_PS + K', dps[A] + K, dps[B] + K)
out2('BE_AE', be[A], be[B])
out2('D', resid(V0, A), resid(V0, B), '.2e')
out2('D*', resid(VH, A), resid(VH, B), '.2e')
for s in (A, B):
    assert abs(be[s] - dps[s] - K) < 3e-3
sh_ae, sh_ps = be[A] - be[B], dps[A] - dps[B]
assert abs(sh_ae - sh_ps) < 3e-3 and abs(sh_ae) > 1e-2
out('shift A-B, AE dSCF', sh_ae, True)
out('shift A-B, core-hole PS rc 1.2', sh_ps, True)
U0, UH = make_pp(6, 2.0, F, 1.5), make_pp(6, 1.0, F, 1.5)
sh15 = ps(UH, A)['E'] - ps(U0, A)['E'] - ps(UH, B)['E'] + ps(U0, B)['E']
assert abs(sh15 - sh_ae) < 5e-3 and abs(UH['C'] - U0['C'] - K) > 1e-4
out('K (rc 1.5)', UH['C'] - U0['C'])
out('shift A-B, core-hole PS rc 1.5', sh15, True)

# Janak path and linear pseudopotential path, three-point Gauss quadrature
gx, gw = leg.leggauss(3)
gx, gw = np.round(0.5 * (gx + 1), 14), 0.5 * gw
e1s = lambda s, lam: ae(6, 2.0 - lam, s)['eps'][0][0]
jan, lin, d0, d1 = {}, {}, {}, {}
for s in (A, B):
    jan[s] = -sum(w * e1s(s, t) for t, w in zip(gx, gw))
    lin[s] = sum(w * expect(ps(mix(V0, VH, t), s), V0, VH) for t, w in zip(gx, gw))
    d0[s], d1[s] = expect(ps(V0, s), V0, VH), expect(ps(VH, s), V0, VH)
    assert abs(jan[s] - be[s]) < 2e-5 and abs(lin[s] - dps[s]) < 5e-5
    assert d1[s] < dps[s] < d0[s]
    assert abs(0.5 * (d0[s] + d1[s]) - dps[s]) < 0.2 * (d0[s] - d1[s])
    assert abs(-e1s(s, 0.5) - be[s]) < 0.05 * abs(-e1s(s, 0.0) - be[s])
out2('Janak integral', jan[A], jan[B])
out2('-eps1s(0)', -e1s(A, 0.0), -e1s(B, 0.0))
out2('-eps1s(1/2)', -e1s(A, 0.5), -e1s(B, 0.5))
out2('-eps1s(1)', -e1s(A, 1.0), -e1s(B, 1.0))
hl = 0.02
Vp, Vm = make_pp(6, 2.0 - hl, F, 1.2), make_pp(6, 2.0 + hl, F, 1.2)
dC = (Vp['C'] - Vm['C']) / (2 * hl)
isd = {s: expect(ps(V0, s), Vm, Vp) / (2 * hl) for s in (F, A, B)}
assert abs(isd[F] + dC + e1s(F, 0.0)) < 1e-4
for s in (A, B):
    assert abs(isd[s] + dC + e1s(s, 0.0)) < 3e-3
print(f'dC/dlam {dC:.5f}; F: <dV/dlam> {isd[F]:.5f}, -eps1s(0) {-e1s(F, 0.0):.5f} Ha')
out2('<dV/dlam>', isd[A], isd[B])
out2("E'(0) = <V*-V>_0", d0[A], d0[B])
out2("E'(1) = <V*-V>_1", d1[A], d1[B])
out2('relaxation R', dps[A] - d0[A], dps[B] - d0[B])
out2("[E'(1)-E'(0)]/2", 0.5 * (d1[A] - d0[A]), 0.5 * (d1[B] - d0[B]))
out('shift, initial state AE', e1s(B, 0.0) - e1s(A, 0.0), True)
out('shift, initial state dV/dlam', isd[A] - isd[B], True)
out('shift, initial state V*-V', d0[A] - d0[B], True)
out('shift, transition state AE', e1s(B, 0.5) - e1s(A, 0.5), True)

# Z+1
far = r >= 2.1
tail_w = max(np.abs(r * (VH['V'][l] - VN['V'][l]))[far].max() for l in (0, 1))
tail_h = max(np.abs(r * (VH['V'][l] - V0['V'][l]) + 1)[far].max() for l in (0, 1))
assert tail_w < 1e-3 and tail_h < 1e-3
print(f'r >= 2.1 bohr: max|r w| {tail_w:.1e}, max|r(V*-V)+1| {tail_h:.1e} Ha bohr')
lo, hi, ex = {}, {}, {}
for s in (A, B):
    lo[s], hi[s] = expect(ps(VH, s), VN, VH), expect(ps(VN, s), VN, VH)
    ex[s] = ps(VH, s)['E'] - ps(VN, s)['E']
    assert lo[s] < ex[s] < hi[s] and abs(0.5 * (lo[s] + hi[s]) - ex[s]) < 0.2 * (hi[s] - lo[s])
out2('<w>_*', lo[A], lo[B])
out2('E[V*]-E[V_N]', ex[A], ex[B])
out2('<w>_N', hi[A], hi[B])
out2('mean of bounds', 0.5 * (lo[A] + hi[A]), 0.5 * (lo[B] + hi[B]))
z_ps = ps(VN, A)['E'] - ps(V0, A)['E'] - ps(VN, B)['E'] + ps(V0, B)['E']
z_ae = ae(7, 2.0, A)['E'] - ae(6, 2.0, A)['E'] - ae(7, 2.0, B)['E'] + ae(6, 2.0, B)['E']
assert abs(z_ps - z_ae) < 3e-3
out('shift, Z+1 PS', z_ps, True)
out('shift, Z+1 AE', z_ae, True)

# screened final state: one more 2p electron
up = lambda s: (s[0], s[1] + 1.0, s[2])
SH, SN = make_pp(6, 1.0, up(F), 1.2), make_pp(7, 2.0, up(F), 1.2)
sc = lambda pp: ps(pp, up(A))['E'] - ps(V0, A)['E'] - ps(pp, up(B))['E'] + ps(V0, B)['E']
sca = lambda Z, fc: (ae(Z, fc, up(A))['E'] - ae(6, 2.0, A)['E']
                     - ae(Z, fc, up(B))['E'] + ae(6, 2.0, B)['E'])
assert abs(sc(SH) - sca(6, 1.0)) < 3e-3 and abs(sc(VH) - sca(6, 1.0)) < 1e-2
assert abs(sc(SN) - sca(7, 2.0)) < 3e-3
out('K, neutral hole reference', SH['C'] - V0['C'])
out('screened shift, AE', sca(6, 1.0), True)
out('screened shift, PS neutral ref', sc(SH), True)
out('screened shift, PS ionic ref', sc(VH), True)
out('screened shift, Z+1 PS', sc(SN), True)
out('screened shift, Z+1 AE', sca(7, 2.0), True)
print('all assertions hold')
```

Printed output:

```
shell radius R = 3.0 bohr; sites (f2s, f2p, Q in e): F (2.0, 2.0, 0.0) A (2.0, 1.5, -0.5) B (1.5, 2.75, 0.25)
AE C ref levels 1s 2s 2p: -9.94772 -0.50087 -0.19919 Ha
ref E_AE -37.42575  E_PS -5.34538  C -32.08036 Ha (rc 1.2 bohr)
ref E_AE* -26.35050  E_PS* -8.80206  C* -17.54843 Ha
K = C* - C (rc 1.2): 14.53193 Ha
D: slope 1.3e-10 Ha (dE_PS/ds 0.1058 Ha), even-part ratio 4.002
D: curvature from energies 2.501e-04, from gradients 2.501e-04 Ha
D*: slope 6.3e-11 Ha (dE_PS/ds 0.0366 Ha), even-part ratio 4.003
D*: curvature from energies 3.654e-04, from gradients 3.655e-04 Ha
dD/dQ, norm +10%: difference 5.832e-04, formula 5.832e-04 Ha/e
dD/dQ, norm conserved: -1.1e-09 Ha/e
BE_AE(F): 11.07525 Ha
E_PS[V]: A -5.28536  B -5.24903  A-B -0.03633 Ha
E_PS[V*]: A -8.58606  B -8.76719  A-B 0.18113 Ha
dE_PS: A -3.30070  B -3.51816  A-B 0.21746 Ha
dE_PS + K: A 11.23123  B 11.01377  A-B 0.21746 Ha
BE_AE: A 11.23139  B 11.01381  A-B 0.21758 Ha
D: A 5.22e-05  B 1.13e-04  A-B -6.05e-05 Ha
D*: A 2.11e-04  B 1.49e-04  A-B 6.28e-05 Ha
shift A-B, AE dSCF: 0.21758 Ha = 5.921 eV
shift A-B, core-hole PS rc 1.2: 0.21746 Ha = 5.917 eV
K (rc 1.5): 14.52984 Ha
shift A-B, core-hole PS rc 1.5: 0.21757 Ha = 5.920 eV
Janak integral: A 11.23139  B 11.01381  A-B 0.21758 Ha
-eps1s(0): A 10.04208  B 9.92994  A-B 0.11214 Ha
-eps1s(1/2): A 11.22292  B 11.00552  A-B 0.21740 Ha
-eps1s(1): A 12.45428  B 12.13028  A-B 0.32401 Ha
dC/dlam 13.01364; F: <dV/dlam> -3.06591, -eps1s(0) 9.94772 Ha
<dV/dlam>: A -2.97165  B -3.08375  A-B 0.11210 Ha
E'(0) = <V*-V>_0: A -2.97954  B -3.09400  A-B 0.11446 Ha
E'(1) = <V*-V>_1: A -3.59956  B -3.91905  A-B 0.31948 Ha
relaxation R: A -0.32116  B -0.42416  A-B 0.10300 Ha
[E'(1)-E'(0)]/2: A -0.31001  B -0.41252  A-B 0.10251 Ha
shift, initial state AE: 0.11214 Ha = 3.051 eV
shift, initial state dV/dlam: 0.11210 Ha = 3.051 eV
shift, initial state V*-V: 0.11446 Ha = 3.114 eV
shift, transition state AE: 0.21740 Ha = 5.916 eV
r >= 2.1 bohr: max|r w| 4.7e-08, max|r(V*-V)+1| 3.5e-07 Ha bohr
<w>_*: A 0.30156  B 0.23452  A-B 0.06703 Ha
E[V*]-E[V_N]: A 0.33294  B 0.25826  A-B 0.07467 Ha
<w>_N: A 0.36636  B 0.28372  A-B 0.08264 Ha
mean of bounds: A 0.33396  B 0.25912  A-B 0.07484 Ha
shift, Z+1 PS: 0.14278 Ha = 3.885 eV
shift, Z+1 AE: 0.14277 Ha = 3.885 eV
K, neutral hole reference: 14.52674 Ha
screened shift, AE: 0.07426 Ha = 2.021 eV
screened shift, PS neutral ref: 0.07423 Ha = 2.020 eV
screened shift, PS ionic ref: 0.07451 Ha = 2.027 eV
screened shift, Z+1 PS: 0.00750 Ha = 0.204 eV
screened shift, Z+1 AE: 0.00743 Ha = 0.202 eV
all assertions hold
```
